# Thick-Film Fuchs–Sondheimer Resistivity with Partially Specular Surfaces: a numerical check

```python
# Result under test: a film of thickness d with surfaces of specularity p has
#   rho/rho0 = 1 + 3*lambda*(1-p)/(8*d) + second order in lambda/d.
# rho0: bulk resistivity; lambda: mean free path; kappa = d/lambda;
# u = |v_z|/v_F; h = (departure from equilibrium)/(its bulk value).
# Lengths inside the kinetic routines are in units of lambda.
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.constants import hbar, e, m_e, k as k_B


def gauss_unit(count):
    x, w = np.polynomial.legendre.leggauss(count)
    return (x + 1) / 2, w / 2


def film_formula(kappa, p):
    """Derived conductivity ratio sigma/sigma0."""
    def integrand(u):
        decay = np.exp(-kappa / u)
        return (u - u**3) * (1 - decay) / (1 - p * decay)
    value = quad(integrand, 0, 1, epsabs=1e-13, epsrel=1e-12, limit=200)[0]
    return 1 - 1.5 * (1 - p) / kappa * value


def linear_term(kappa, p):
    return 3 * (1 - p) / (8 * kappa)


def chebyshev(order):
    """Nodes, differentiation matrix and integration weights on [-1, 1]."""
    j = np.arange(order + 1)
    x = np.cos(np.pi * j / order)
    c = np.ones(order + 1)
    c[0] = c[-1] = 2
    c = c * (-1.0)**j
    D = np.outer(c, 1 / c) / (x[:, None] - x[None, :] + np.eye(order + 1))
    D -= np.diag(D.sum(axis=1))
    moments = np.array([2 / (1 - n**2) if n % 2 == 0 else 0.0 for n in j])
    V = np.polynomial.chebyshev.chebvander(x, order)
    return x, D, np.linalg.solve(V.T, moments)


def solve_direction(u, kappa, p, D):
    """Solve +-u dh/dz + h = 1 with partly specular walls; no symmetry used."""
    n = len(D)
    A = np.zeros((2 * n, 2 * n))
    rhs = np.ones(2 * n)
    A[:n, :n] = np.eye(n) + u * (2 / kappa) * D
    A[n:, n:] = np.eye(n) - u * (2 / kappa) * D
    A[n - 1, :] = 0                      # wall z = 0, upward electrons leave
    A[n - 1, n - 1], A[n - 1, 2 * n - 1], rhs[n - 1] = 1, -p, 0
    A[n, :] = 0                          # wall z = d, downward electrons leave
    A[n, n], A[n, 0], rhs[n] = 1, -p, 0
    h = np.linalg.solve(A, rhs)
    return h[:n], h[n:]


def film_kinetic(kappa, p, order=80, angles=48):
    """Conductivity ratio and current profile from the kinetic equation."""
    x, D, wz = chebyshev(order)
    profile = np.zeros(order + 1)
    for u, w in zip(*gauss_unit(angles)):
        up, down = solve_direction(u, kappa, p, D)
        profile += 0.75 * w * (1 - u**2) * (up + down)
    return wz @ profile / 2, profile


# --- closed-form distribution against the numerical kinetic solution
x, D, _ = chebyshev(80)
for kappa, p, u in [(2.0, 0.3, 0.2), (5.0, 0.7, 0.6), (0.5, 0.0, 0.9)]:
    up, down = solve_direction(u, kappa, p, D)
    z = kappa * (1 + x) / 2
    amplitude = (1 - p) / (1 - p * np.exp(-kappa / u))
    assert np.max(abs(up - 1 + amplitude * np.exp(-z / u))) < 1e-7
    assert np.max(abs(down - 1 + amplitude * np.exp(-(kappa - z) / u))) < 1e-7

# --- conductivity integral against the kinetic solution
# tolerance: the finest wall layers (grazing electrons) are not fully resolved
worst_gap = 0.0
for kappa, p in [(0.5, 0.0), (1.0, 0.5), (3.0, 0.2), (10.0, 0.8)]:
    gap = abs(film_kinetic(kappa, p)[0] - film_formula(kappa, p))
    worst_gap = max(worst_gap, gap)
assert worst_gap < 2e-5
assert abs(film_kinetic(2.0, 1.0)[0] - 1) < 1e-8

# --- exponentially small remainder of the conductivity law
for kappa in (1.0, 2.0, 5.0, 10.0):
    for p in (0.0, 0.5, 0.9):
        rest = film_formula(kappa, p) - 1 + linear_term(kappa, p)
        decay = np.exp(-kappa)
        bound = 3 * (1 - p)**2 * decay / (kappa**3 * (1 - p * decay))
        assert -1e-12 <= rest <= bound + 1e-12

# --- the linear resistivity law errs at second order in lambda/d
second = [1 / film_kinetic(kap, 0.0)[0] - 1 - linear_term(kap, 0.0)
          for kap in (10.0, 20.0)]
order_ratio = second[0] / second[1]
assert abs(order_ratio - 4) < 0.2    # third-order terms shift it by about 2%, the mesh by 0.1%

# --- gold film: rough inputs and chosen film parameters
lattice, rho0, T = 0.41e-9, 2.2e-8, 300.0
d, p = 200e-9, 0.2
density = 4 / lattice**3
k_F = (3 * np.pi**2 * density)**(1 / 3)
E_F = (hbar * k_F)**2 / (2 * m_e)
v_F = hbar * k_F / m_e
mfp = hbar * k_F / (density * e**2 * rho0)
tau = mfp / v_F
kappa = d / mfp


def electrons_below(energy):
    return (2 * m_e * energy)**1.5 / (3 * np.pi**2 * hbar**3)


step = 1e-4 * E_F
states = (electrons_below(E_F + step) - electrons_below(E_F - step)) / (2 * step)
assert abs(e**2 * tau * v_F**2 / 3 * states * rho0 - 1) < 1e-6

sigma_ratio = film_formula(kappa, p)
a = linear_term(kappa, p)
rho = rho0 / sigma_ratio
fine, profile = film_kinetic(kappa, p)
coarse = film_kinetic(kappa, p, order=40, angles=24)[0]
mesh_shift = 1 / fine - 1 / coarse
assert abs(mesh_shift) < 1e-4 and abs(fine - sigma_ratio) < 2e-5
surface_current, middle_current = profile[-1], profile[len(profile) // 2]
assert abs(surface_current - (1 + p) / 2) < np.exp(-kappa)

# --- random electron paths, ended by bulk or diffuse surface scattering
rng = np.random.default_rng(7)
samples = 1000000
u = 1 - rng.random(samples)
bulk_path = rng.exponential(size=samples)
mirror_hits = rng.geometric(1 - p, samples) - 1
surface_path = kappa * (rng.random(samples) + mirror_hits) / u
lost = 1.5 * (1 - u**2) * np.maximum(bulk_path - surface_path, 0)
path_loss, path_error = lost.mean(), lost.std() / np.sqrt(samples)
assert path_error < 1e-3
assert abs(path_loss - (1 - sigma_ratio)) < 4 * path_error

# --- four in-line probes: integrate the field of the two current contacts
current, spacing, contact_radius = 1e-3, 1e-3, 25e-6
R_sheet = rho / d
voltage = current * R_sheet * np.log(2) / np.pi
field_integral = quad(lambda s: 1 / s + 1 / (3 - s), 1, 2)[0]
assert abs(current * R_sheet / (2 * np.pi) * field_integral / voltage - 1) < 1e-10
voltage_bulk = voltage * rho0 / rho


# --- specularity recovered from the simulated reading
def recover(thickness, law):
    ratio = voltage * np.pi / (current * np.log(2)) * thickness / rho0
    excess = ratio - 1 if law == "resistivity" else 1 - 1 / ratio
    return 1 - excess * 8 * thickness / (3 * mfp)


p_res, p_con = recover(d, "resistivity"), recover(d, "conductivity")
p_con_off = recover(1.01 * d, "conductivity")
assert abs(p_con - p) < 1e-3 and abs(p_con - p) < abs(p_res - p)

# --- neglected: grain boundaries, two-way balance of forward/backward motion
# uniform field assumed, which is right only to first order in reflection;
# with continuous current across the boundaries rho/rho0 is about 1.07 here
reflection, grain = 0.2, d
grain_sigma = 0.0
for c, w in zip(*gauss_unit(24)):
    r = reflection * c * mfp / grain
    forward = np.linalg.solve([[1 + r, -r], [-r, 1 + r]], [1, -1])[0]
    grain_sigma += 3 * w * c**2 * forward
grain_ratio = 1 / grain_sigma
beta = 2 * reflection * mfp / grain
assert abs(grain_ratio - 1 - 0.75 * beta) < beta**2


# --- neglected: mass along z different from in-plane mass, fixed density
def surface_average(mass_z):
    c, w = gauss_unit(60)
    k = 1 / np.sqrt(1 - c**2 + c**2 / mass_z)
    k = k / np.sum(w * k**3)**(1 / 3)
    vx2, vz = k**2 * (1 - c**2) / 2, k * c / mass_z
    return np.sum(w * k**3 * vx2 * vz) / np.sum(w * k**3 * vx2)


sphere_average = surface_average(1.0)
mass_change = surface_average(1.2) / sphere_average - 1
assert abs(sphere_average - 3 / 8) < 1e-10
assert abs(1 + mass_change - 1.2**(-2 / 3)) < 1e-8

# --- neglected: thermal smearing at constant relaxation time
t = k_B * T / E_F
y, wy = np.polynomial.legendre.leggauss(200)
y, wy = 35 * y, 35 * wy
thermal = wy / (4 * np.cosh(y / 2)**2)
chem = brentq(lambda c: np.sum(thermal * (c + t * y)**1.5) - 1, 0.9, 1.1,
              xtol=1e-14)
smearing = np.sum(thermal * (chem + t * y)**2) - 1
assert abs(smearing - np.pi**2 * t**2 / 6) < 1e-7

# --- neglected: warming by 10 K with rho0 proportional to T
warm = (T + 10) / T
excess_cold = rho - rho0
excess_warm = rho0 * warm * (1 / film_formula(kappa * warm, p) - 1)
excess_change = excess_warm / excess_cold - 1
assert abs(excess_change) < 0.2 * (warm - 1)

subbands = k_F * d / np.pi
contact_field = current * R_sheet / (2 * np.pi * contact_radius)
field_heating = e * contact_field * mfp / (k_B * T)
assert field_heating < 1e-3 and subbands > 100

uc = 1e8  # ohm m to micro-ohm cm
print(f"lattice constant (rough input)      {lattice*1e9:.2f} nm")
print(f"bulk resistivity (rough input)      {rho0*uc:.2f} uohm cm")
print(f"temperature                         {T:.0f} K")
print(f"film thickness d                    {d*1e9:.0f} nm")
print(f"specularity p (chosen)              {p:.2f}")
print(f"electron density                    {density*1e-6:.3e} cm^-3")
print(f"Fermi wavenumber                    {k_F*1e-9:.2f} nm^-1")
print(f"Fermi energy                        {E_F/e:.2f} eV")
print(f"mean free path                      {mfp*1e9:.2f} nm")
print(f"relaxation time                     {tau*1e15:.1f} fs")
print(f"kappa = d/lambda                    {kappa:.3f}")
print(f"linear term a                       {a:.5f}")
print(f"sigma/sigma0, full integral         {sigma_ratio:.6f}")
print(f"sigma/sigma0, 1 - a                 {1-a:.6f}")
print(f"rho/rho0, full integral             {1/sigma_ratio:.5f}")
print(f"rho/rho0, 1 + a                     {1+a:.5f}")
print(f"rho/rho0 shift on mesh refinement   {mesh_shift:.1e}")
print(f"largest kinetic-formula gap         {worst_gap:.1e}")
print(f"error ratio, kappa 10 over 20, p=0  {order_ratio:.3f}")
print(f"random-path loss of sigma/sigma0    {path_loss:.5f} +- {path_error:.5f}")
print(f"current density at surface / bulk   {surface_current:.4f}")
print(f"current density at middle / bulk    {middle_current:.4f}")
print(f"film resistivity                    {rho*uc:.4f} uohm cm")
print(f"excess resistivity                  {excess_cold*uc:.4f} uohm cm")
print(f"product rho0*lambda                 {rho0*mfp*uc*1e9:.2f} uohm cm nm")
print(f"sheet resistance                    {R_sheet:.5f} ohm/square")
print(f"probe current                       {current*1e3:.1f} mA")
print(f"probe spacing                       {spacing*1e3:.1f} mm")
print(f"probe voltage                       {voltage*1e6:.3f} uV")
print(f"probe voltage if rho = rho0         {voltage_bulk*1e6:.3f} uV")
print("d (nm), kappa, rho/rho0 full, linear, linear error (%), p = 0.2:"
      if p == 0.2 else "thickness table:")
for nm in (20, 40, 100, 200, 400):
    kap = nm * 1e-9 / mfp
    full, lin = 1 / film_formula(kap, p), 1 + linear_term(kap, p)
    print(f"  {nm:4d} {kap:7.3f} {full:8.4f} {lin:8.4f} {100*(lin/full-1):7.2f}")
print(f"p recovered, resistivity law        {p_res:.3f}")
print(f"p recovered, conductivity law       {p_con:.3f}")
print(f"same, thickness read 1% too large   {p_con_off:.3f}")
print(f"grain reflection (chosen), size     {reflection:.2f}, {grain*1e9:.0f} nm")
print(f"rho/rho0, grains, uniform field     {grain_ratio:.4f}")
print(f"surface average, sphere             {sphere_average:.4f}")
print(f"surface term, m_z 20% heavier       {100*mass_change:.1f} %")
print(f"kT/E_F                              {t:.5f}")
print(f"surface term, thermal smearing      {100*smearing:.4f} %")
print(f"bulk resistivity change, +10 K      {100*(warm-1):.2f} %")
print(f"excess resistivity change, +10 K    {100*excess_change:.2f} %")
print(f"occupied subbands k_F d/pi          {subbands:.0f}")
print(f"contact radius (chosen)             {contact_radius*1e6:.0f} um")
print(f"field at contact edge               {contact_field:.3f} V/m")
print(f"e*field*lambda/kT at contact edge   {field_heating:.1e}")
print("done: every assertion held")
```

Output:

```
lattice constant (rough input)      0.41 nm
bulk resistivity (rough input)      2.20 uohm cm
temperature                         300 K
film thickness d                    200 nm
specularity p (chosen)              0.20
electron density                    5.804e+22 cm^-3
Fermi wavenumber                    11.98 nm^-1
Fermi energy                        5.47 eV
mean free path                      38.54 nm
relaxation time                     27.8 fs
kappa = d/lambda                    5.190
linear term a                       0.05781
sigma/sigma0, full integral         0.942217
sigma/sigma0, 1 - a                 0.942191
rho/rho0, full integral             1.06133
rho/rho0, 1 + a                     1.05781
rho/rho0 shift on mesh refinement   -1.7e-06
largest kinetic-formula gap         5.9e-08
error ratio, kappa 10 over 20, p=0  4.073
random-path loss of sigma/sigma0    0.05778 +- 0.00034
current density at surface / bulk   0.5999
current density at middle / bulk    0.9937
film resistivity                    2.3349 uohm cm
excess resistivity                  0.1349 uohm cm
product rho0*lambda                 84.79 uohm cm nm
sheet resistance                    0.11675 ohm/square
probe current                       1.0 mA
probe spacing                       1.0 mm
probe voltage                       25.758 uV
probe voltage if rho = rho0         24.270 uV
d (nm), kappa, rho/rho0 full, linear, linear error (%), p = 0.2:
    20   0.519   1.6693   1.5781   -5.46
    40   1.038   1.3393   1.2890   -3.75
   100   2.595   1.1289   1.1156   -1.18
   200   5.190   1.0613   1.0578   -0.33
   400  10.379   1.0298   1.0289   -0.08
p recovered, resistivity law        0.151
p recovered, conductivity law       0.200
same, thickness read 1% too large   0.062
grain reflection (chosen), size     0.20, 200 nm
rho/rho0, grains, uniform field     1.0576
surface average, sphere             0.3750
surface term, m_z 20% heavier       -11.4 %
kT/E_F                              0.00473
surface term, thermal smearing      0.0037 %
bulk resistivity change, +10 K      3.33 %
excess resistivity change, +10 K    -0.19 %
occupied subbands k_F d/pi          763
contact radius (chosen)             25 um
field at contact edge               0.743 V/m
e*field*lambda/kT at contact edge   1.1e-06
done: every assertion held
```
